# Rayleigh streaming: the slip velocity outside an oscillatory wall layer

## Definitions and conventions

A viscous fluid fills \(z>0\) above a rigid wall at \(z=0\). The flow is plane, with velocity \(u\) along the wall (direction \(x\)) and \(w\) normal to it. The density at rest is \(\rho\), the viscosity \(\mu\) is constant, and \(\nu=\mu/\rho\). A prime on \(U\) means \(d/dx\); on \(u_2\) it means \(d/dz\).

First-order fields oscillate at angular frequency \(\omega\) and are written as \(\mathrm{Re}[\,\cdot\;e^{i\omega t}]\). The time average of a product of two of them is
\[
\langle ab\rangle=\tfrac12\mathrm{Re}(a^*b). \tag{1}
\]
Just outside the wall layer the first-order velocity along the wall has amplitude \(U(x)\). The amplitude of the dilatation is \(D=\partial_xu_1+\partial_zw_1\). Incompressible flow has \(D=0\). A plane sound wave running along the wall has no normal velocity outside the layer, so \(D=U'\). The layer thickness and decay constant are
\[
\delta=\sqrt{2\nu/\omega},\qquad \kappa=\frac{1+i}{\delta},\qquad \eta=\frac z\delta . \tag{2}
\]
Let \(L\) be the length over which \(U\) varies. Two small parameters are assumed: \(\delta/L\ll1\), which makes the layer thin, and \(U/(\omega L)\ll1\), which permits an expansion in amplitude. The fluid contains no bubbles. The quantity sought is the second-order mean velocity \(u_2\), measured at a fixed point, at the outer edge of the layer. It is called the slip \(u_s\). For real \(U\) with \(D\) in phase with \(U'\), the result will be \(u_s=-\tfrac{3}{4\omega}UU'\).

## The oscillating layer

The pressure is uniform across a thin layer. Outside it, \(i\omega\rho U=-\partial_xp_1\); inside, the same pressure gradient acts together with viscous stress. Derivatives along \(x\) in the viscous term are smaller by \((\delta/L)^2\) and are dropped:
\[
i\omega u_1=i\omega U+\nu\,\partial_z^2u_1 . \tag{3}
\]
The difference \(u_1-U\) is proportional to \(e^{-\kappa z}\), since \(\kappa^2=2i/\delta^2=i\omega/\nu\). No slip at the wall fixes its size:
\[
u_1=UF,\qquad F=1-e^{-\kappa z}. \tag{4}
\]
The density follows the pressure, so \(D\) is also uniform across the layer. This neglects thermal expansion in the layer, a relative effect of order \(\gamma-1\), where \(\gamma\) is the ratio of heat capacities. Then \(\partial_zw_1=D-U'F\), and integration from \(w_1(0)=0\) gives
\[
w_1=Dz-U'\Big(z-\frac{1-e^{-\kappa z}}{\kappa}\Big)=(D-U')z+\frac{U'F}{\kappa}. \tag{5}
\]
The last term is a normal velocity caused by the layer itself. At the layer edge it lags \(U'\) by an eighth of a period, and its product with \(u_1\) carries mean momentum towards or away from the wall.

## Mean momentum balance

Momentum along the wall obeys
\[
\partial_t(\rho u)+\partial_x(\rho u^2)+\partial_z(\rho uw)=-\partial_xp+\mu\,\partial_z^2u, \tag{6}
\]
where \(\rho\) here includes its fluctuation. In a periodic state the average of the time derivative vanishes, fluctuation included. At second order,
\[
\partial_x\langle u_1^2\rangle+\partial_z\langle u_1w_1\rangle=-\frac1\rho\partial_xp_2+\nu u_2''. \tag{7}
\]
Since \(w_1\) is of order \(U\delta/L\), the mean pressure changes across the layer by a fraction of order \((\delta/L)^2\) of \(\rho U^2\). Its gradient can therefore be taken from the outer edge. There \(F=1\), the viscous term is negligible, and (5) gives \(\partial_zw_1=D-U'\), so that
\[
-\frac1\rho\partial_xp_2=\partial_x\frac{|U|^2}{2}+\tfrac12\mathrm{Re}[U^*(D-U')]. \tag{8}
\]
Insertion into (7) gives \(\nu u_2''=G\), with
\[
G=\mathrm{Re}(U^*U')\big(|F|^2-1\big)+\partial_z\langle u_1w_1\rangle-\tfrac12\mathrm{Re}[U^*(D-U')]. \tag{9}
\]
From (4) and (5),
\[
\langle u_1w_1\rangle=\tfrac12\mathrm{Re}\big[U^*(D-U')\,zF^*\big]+\tfrac12\mathrm{Re}\Big[\frac{U^*U'}{\kappa}\Big]|F|^2 .
\]
The last term of (9) turns \(zF^*\) into \(z(F^*-1)=-ze^{-\kappa^*z}\) under the derivative. Thus
\[
G=\mathrm{Re}(U^*U')f-\tfrac12\mathrm{Re}\Big[U^*(D-U')\frac{d}{dz}\big(ze^{-\kappa^*z}\big)\Big]+\tfrac12\mathrm{Re}\Big[\frac{U^*U'}{\kappa}\Big]\frac{df}{dz}, \tag{10}
\]
\[
f=|F|^2-1=-2e^{-\eta}\cos\eta+e^{-2\eta}. \tag{11}
\]
Every term decays away from the wall: the mean flow is forced inside the layer.

## The slip velocity

The outer streaming varies over the length \(L\), so its shear is negligible beside \(u_s/\delta\). Hence \(u_2'\to0\) at the layer edge and \(u_2'(z)=-\nu^{-1}\int_z^\infty G\,dz'\). Integrating once more from \(u_2(0)=0\) and exchanging the order of integration gives
\[
u_s=-\frac1\nu\int_0^\infty dz\int_z^\infty G(z')\,dz'=-\frac1\nu\int_0^\infty zG\,dz . \tag{12}
\]
The integrals needed follow from
\[
\int_0^\infty e^{-\kappa z}dz=\frac1\kappa=\frac{(1-i)\delta}{2},\qquad \int_0^\infty ze^{-\kappa z}dz=\frac1{\kappa^2}=-\frac{i\delta^2}{2}.
\]
With (11) they give
\[
\int_0^\infty f\,dz=-\delta+\frac\delta2=-\frac\delta2,\qquad \int_0^\infty zf\,dz=0+\frac{\delta^2}{4}. \tag{13}
\]
The three terms of (10), the last two integrated by parts, contribute to \(\int zG\,dz\):
\[
\begin{aligned}
M_1&=\frac{\delta^2}{4}\mathrm{Re}(U^*U'),\\
M_2&=\tfrac12\mathrm{Re}\Big[\frac{U^*(D-U')}{\kappa^{*2}}\Big]=\frac{\delta^2}{4}\mathrm{Re}[iU^*(D-U')],\\
M_3&=\tfrac12\mathrm{Re}\Big[\frac{U^*U'}{\kappa}\Big]\frac\delta2=\frac{\delta^2}{8}\mathrm{Re}[(1-i)U^*U'].
\end{aligned}\tag{14}
\]
Because \(\delta^2/\nu=2/\omega\), the viscosity cancels:
\[
u_s=-\frac1{4\omega}\mathrm{Re}\big\{U^*\big[2U'+2i(D-U')+(1-i)U'\big]\big\}
=-\frac{1}{4\omega}\mathrm{Re}\big\{U^*[(3-3i)U'+2iD]\big\}. \tag{15}
\]
For a standing oscillation \(U\) is real and \(D=\beta U'\) with \(\beta\) real. The terms with \(i\) drop out, leaving
\[
\boxed{\,u_s=-\frac{3}{4\omega}\,U\frac{dU}{dx}\,} \tag{16}
\]
for compressible and incompressible flow alike. Of the factor \(3/4\), the variation of \(\langle u_1^2\rangle\) across the layer supplies \(1/2\) through \(M_1\), and the momentum carried by the layer's own normal velocity supplies \(1/4\) through \(M_3\). The sign of \(M_1\) comes from the outer part of the layer: in \(\int zf\,dz\) the excess there, where \(f>0\), outweighs the deficit nearer the wall.

The cancellation of viscosity has a simple origin. An unbalanced force per unit mass of order \(UU'\) acts over a thickness \(\delta\) and is resisted by \(\nu u_2/\delta^2\). Hence \(u_2\sim UU'\delta^2/\nu\sim UU'/\omega\). Viscosity is needed to produce the slip, but a larger viscosity also makes the forced layer thicker.

A numerical solution without the amplitude expansion tests (16). Near a velocity node set \(u=xg(z,t)\), with outer slope \(A=0.005\,\omega\cos\omega t\) and spatially uniform density \(\rho(t)\). The layer equations become
\[
\partial_tg+g^2+w\,\partial_zg=\dot A+A^2+\frac1{\rho(t)}\partial_z(\mu\,\partial_zg),\qquad \partial_zw=\beta A-g .
\]
They were marched for 100 periods in a layer of height \(11\delta\) with zero shear at the top. The averaged slip gave coefficients 0.749, 0.749 and 0.750 for \(\beta=0\), \(1/2\) and \(1\), against the derived 0.75.

## A travelling wave

The condition of real \(U\) matters. For \(U=U_0e^{-ikx}\), with phase speed \(c=\omega/k\), one has \(U^*U'=-ikU_0^2\), and (15) gives
\[
u_s=\frac{3U_0^2}{4c}\quad(D=0),\qquad u_s=\frac{U_0^2}{4c}\quad(D=U'). \tag{17}
\]
Formula (16) cannot be used here, and compressibility now changes the answer.

Fluid particles also have a Stokes drift, the average of displacement times velocity gradient. Outside the layer in a standing oscillation the displacement is \(U\sin(\omega t)/\omega\), so the drift is \((UU'/\omega)\langle\sin\omega t\cos\omega t\rangle=0\). At this order (16) is therefore also the mean particle velocity at the layer edge. In the travelling wave a drift \(U_0^2/(2c)\) must be added to (17).

## Flow inside the layer

For a standing sound wave along the wall, \(D=U'\) and (10) reduces to \(G=UU'(f+\tfrac14\,df/d\eta)\). Define \(J_1\) and \(J_2\) by \(dJ_1/d\eta=f\) and \(dJ_2/d\eta=J_1\), both vanishing at infinity:
\[
J_1=e^{-\eta}(\cos\eta-\sin\eta)-\tfrac12e^{-2\eta},\qquad J_2=e^{-\eta}\sin\eta+\tfrac14e^{-2\eta}.
\]
Differentiation confirms both. Two integrations of \(\nu u_2''=G\) then give \(u_2=u_s+(2UU'/\omega)(J_2+\tfrac14J_1)\), or
\[
u_2=-\frac{UU'}{\omega}\Big[\tfrac34-e^{-\eta}\big(\tfrac32\sin\eta+\tfrac12\cos\eta\big)-\tfrac14e^{-2\eta}\Big]. \tag{18}
\]
At \(\eta=0\) the bracket is \(\tfrac34-\tfrac12-\tfrac14=0\), as no slip requires. Its slope there is \(-(\tfrac32-\tfrac12)+\tfrac12=-\tfrac12\), so
\[
u_2'(0)=+\frac{UU'}{2\omega\delta}. \tag{19}
\]
This sign is opposite to that of the slip: next to the wall the mean velocity at a fixed point is reversed. For this sound wave, and at this order, fluid particles do not move backwards, however. Their displacement normal to the wall, \(w_1/(i\omega)\) with \(w_1=U'F/\kappa\), carries them through the shear \(\partial_zu_1\) and gives the drift
\[
\tfrac12\mathrm{Re}\Big[\Big(\frac{U'F}{i\omega\kappa}\Big)^{*}U\kappa e^{-\kappa z}\Big]=-\frac{UU'}{2\omega}\big(e^{-\eta}\cos\eta-e^{-2\eta}\big).
\]
The displacement along the wall adds nothing, being a quarter period out of phase with \(\partial_xu_1\). The sum of this drift and (18) is the particle velocity \(-\tfrac{3UU'}{2\omega}e^{-\eta}(\sinh\eta-\sin\eta)\), which at this order has the sign of the slip at every height. Near the wall it grows only as \(\eta^3\), so there the neglected terms of relative order \(k\delta\) decide the sign. The shear of the outer streaming, about \(-4ku_s\) for \(U\propto\cos kx\), reverses the drift below \(\eta\approx\sqrt{6k\delta}\). For \(D=0\) the drift has no term linear in \(\eta\) to cancel (19), and particles next to the wall do move backwards. The bracket in (18) changes sign at \(z=0.650\,\delta\).

## Viscosity that follows the sound

Sound heats and cools the liquid, and the viscosity responds. Let \(b=d\ln\mu/dT\), and let \(\alpha_T\) be the thermal expansion coefficient, \(c_p\) the heat capacity per mass, \(T\) the absolute temperature and \(\mathrm{Pr}\) the Prandtl number. For sound along the wall, mass conservation \(i\omega p_1/(\rho c^2)=-U'\) gives \(p_1=i\rho c^2U'/\omega\). The adiabatic temperature amplitude is \(\alpha_TTp_1/(\rho c_p)\). A wall that conducts heat well holds the temperature fixed at \(z=0\), which adds the factor \(1-e^{-s\kappa z}\) with \(s=\sqrt{\mathrm{Pr}}\). Hence
\[
\frac{\mu_1}{\mu}=\frac{imU'}{\omega}\big(1-e^{-s\kappa z}\big),\qquad m=\frac{b\,\alpha_TTc^2}{c_p}. \tag{20}
\]
The mean viscous stress acquires the term \(\langle\mu_1\partial_zu_1\rangle\). Integrating the momentum balance once from the layer edge adds \(-\langle(\mu_1/\mu)\partial_zu_1\rangle\) to \(u_2'\). For real \(U\),
\[
\Delta u_s=-\tfrac12\mathrm{Re}\Big[-\frac{imUU'}{\omega}\int_0^\infty\big(1-e^{-s\kappa^*z}\big)\kappa e^{-\kappa z}dz\Big].
\]
With \(\kappa^*/\kappa=-i\), the integral is
\[
1-\frac{\kappa}{\kappa+s\kappa^*}=\frac{-is}{1-is}=\frac{s^2-is}{1+s^2}.
\]
Multiplied by \(-i\), its real part is \(-s/(1+s^2)\). Therefore
\[
u_s=-\Big[\frac34-\frac m2\,\frac{s}{1+s^2}\Big]\frac{UU'}{\omega}. \tag{21}
\]
Liquids that thin on heating and expand on heating have \(m<0\), so the slip grows. A direct dependence of \(\mu\) on pressure is left out of (20). It is uniform across the layer, so the corresponding integral is 1; multiplied by \(-i\) this has no real part, and the slip is unchanged.

## Example: a megasonic rinse

Take water at 20 °C over a wafer, with a 1 MHz standing wave \(U=U_0\cos kx\) along its surface and \(U_0=5\) cm/s. The material values, listed in the numerical output, are rough typical ones. With \(\omega=6.283\times10^6\ \mathrm{s^{-1}}\), (2) gives \(\delta=565\) nm. The wavelength is \(\lambda=1.482\) mm.

Since \(UU'=-\tfrac12kU_0^2\sin2kx\), (16) becomes
\[
u_s=\frac{3U_0^2}{8c}\sin2kx . \tag{22}
\]
The slip runs from the velocity antinode at \(x=0\) towards the node at \(x=\lambda/4\). It peaks at \(x=\lambda/8\), where \(U=0.03536\) m/s and \(U'=-149.9\ \mathrm{s^{-1}}\):
\[
u_s=\frac{3(0.03536)(149.9)}{4(6.283\times10^6)}\ \mathrm{m/s}=0.63\ \mathrm{\mu m/s}.
\]
With constant viscosity and a perfectly rigid wall, the mean velocity at a fixed point below about 370 nm is directed the other way, towards the antinode, although the fluid particles there still drift towards the node. The exception is roughly the lowest 70 nm, where the drift is of order 1 nm/s or less and its sign is set by terms neglected here. These fixed-point values inside the layer hold only for a rigid wall. If the surface moves by \(\zeta=0.1\) nm in phase with the sound pressure, the oscillating layer moves with it, and the mean velocity at a fixed point close to the wall changes by about \(\zeta U/(2\delta)=3\ \mathrm{\mu m/s}\), far more than the reversal itself. From (19), the peak steady wall stress is \(\mu|UU'|/(2\omega\delta)=0.75\) mPa. The oscillating wall stress follows from (4): its amplitude is \(\mu|\kappa|U_0=\sqrt2\,\mu U_0/\delta=125\) Pa at the antinode, more than \(10^5\) times larger. In this model any loosening of particles by wall shear must come from the oscillation.

At this amplitude the slip does not carry dissolved matter efficiently. With a diffusivity \(D_s=10^{-9}\ \mathrm{m^2/s}\), the Péclet number over a quarter wavelength is \(u_s(\lambda/4)/D_s=0.23\). Diffusion covers that distance faster than the peak slip does. The Péclet number grows as \(U_0^2\) and reaches 1 near \(U_0=10\) cm/s. Each of the two partial waves here carries only \(0.046\ \mathrm{W/cm^2}\); at \(1\ \mathrm{W/cm^2}\) each the number would be about 5, and the conclusion would be reversed.

The neglected effects are not all small. Here \(\mathrm{Pr}=7.01\) and \(m=-0.781\), so \(s/(1+s^2)=0.331\) and the coefficient in (21) is \(0.75+0.129=0.879\). The time march with this varying viscosity also gave 0.879. For a wall held at fixed temperature the peak slip rises by 17 % to 0.74 µm/s. A real surface multiplies the correction by \(e_s/(e_s+e_w)\), where \(e_s\) and \(e_w\) are the thermal effusivities (the square root of conductivity times density times heat capacity) of solid and water. With rough values the rise is about 16 % on bare silicon and half of that or less on thick oxide or resist. Thermal expansion in the layer is a much smaller matter, since \(\gamma-1=0.0066\).

Imperfect reflection leaves a net sound intensity \(I\) along the gap. A wave with amplitude absorption \(a\) carries a momentum flux proportional to \(e^{-2ax}\) and loses \(2aI/c\) per unit volume. Between plates a distance \(h\) apart, open at the ends, this force drives a parabolic flow with centre speed
\[
u_E=\frac{2aI}{c}\,\frac{h^2}{8\mu}. \tag{23}
\]
Let the returning amplitude be 0.9 of the forward one, with the peak velocity held at 5 cm/s. Then \(I=0.00973\ \mathrm{W/cm^2}=97.3\ \mathrm{W/m^2}\). With \(a=0.025\ \mathrm{m^{-1}}\) and \(h=1\) mm, \(u_E=0.41\) µm/s, comparable with the slip. At the same intensity a gap of 10 mm gives 41 µm/s, and bulk streaming then dominates if the ends are open. A solid reflector, however, closes an end. If the liquid cannot return sideways either, the net flow through the gap is zero. A mean pressure gradient then balances the force, which is uniform across the gap, and the flow (23) vanishes.

Here \(a\) is the absorption in the bulk liquid. The layers on two rigid walls absorb sound as well, with an amplitude coefficient \(k\delta/(2h)=1.2\ \mathrm{m^{-1}}\) for \(h=1\) mm. This loss is not part of the bulk force in (23), but it weakens the returning wave: even with a perfect reflector the amplitude ratio falls to 0.9 about 4 cm away. In a narrow gap the pure standing wave is therefore an approximation that worsens with distance from the reflector. The slip changes slowly: for an amplitude ratio of 0.9 and the same peak velocity, (15) gives a peak slip 3 % higher in the direction of the stronger wave and 4 % lower in the opposite direction.

Real megasonic tools work near 1 MHz, so the frequency and layer thickness are representative; the amplitude is low for such tools, and the pure standing wave along the wafer is an idealisation. Uniform sound striking the wafer at normal incidence has \(U=0\) along the surface and gives no slip of this kind. Bubbles are the other serious departure. The pressure amplitude here is 0.73 atm, so under an ambient pressure of 1 atm the total pressure stays positive. At fixed ambient pressure it would reach zero at \(U_0=5/0.730\approx6.85\) cm/s, and gas bubbles may grow at lower amplitudes. Flow around bubbles lies outside this model, and its size is not estimated here.

The expansion itself is safe for these numbers: \(k\delta=2.4\times10^{-3}\) and \(U_0/c=3.4\times10^{-5}\). The streaming Reynolds number \(U_0^2/(\omega\nu)=4\times10^{-4}\) shows that the outer mean flow is also slow and viscous. Were that number large, (16) would still supply the wall condition as long as \(\delta/L\) and \(U/(\omega L)\) stayed small, because the inertia of \(u_2\) inside the layer is of relative order \((U/\omega L)^2\). The outer streaming would then have to be found from the full nonlinear equations.

## Computed results

```
TESTS
time march, D/U' = 0.0: slip coeff 0.7487, wall gradient coeff 0.5008
time march, D/U' = 0.5: slip coeff 0.7493, wall gradient coeff 0.4996
time march, D/U' = 1.0: slip coeff 0.7499, wall gradient coeff 0.4984
time march, varying viscosity: slip coeff 0.8792
formula, varying viscosity: slip coeff 0.8791
largest profile difference (units UU'/omega): 0.0003
complex formula, largest difference: 1.6e-05
drift per period, standing (units 1/k): 8.9e-12
drift per period, travelling (units 1/k): 7.59e-03
INPUTS (rough typical values, water at 20 C)
frequency: 1.0 MHz
velocity amplitude U0: 5.0 cm/s
gap: 1.0 mm
density: 998 kg/m3
sound speed: 1482 m/s
viscosity: 1.002 mPa s
heat capacity: 4182 J/(kg K)
thermal conductivity: 0.598 W/(m K)
thermal expansion: 2.07e-04 1/K
d ln(viscosity)/dT: -0.0245 1/K
sound absorption: 0.025 1/m
solute diffusivity: 1.0e-09 m2/s
amplitude reflection in imperfect case: 0.9
RESULTS
angular frequency: 6.2832e+06 1/s
layer thickness delta: 565 nm
wavelength: 1.482 mm
place of peak slip, wavelength/8: 0.185 mm
U there: 3.536 cm/s
dU/dx there: -149.9 1/s
peak slip: 0.633 um/s
flow reversal height: 0.650 delta
flow reversal height: 367 nm
peak steady wall stress: 0.747 mPa
peak oscillating wall stress: 125.3 Pa
NEGLECTED EFFECTS AND LIMITS
Prandtl number: 7.01
viscosity parameter m: -0.781
slip with varying viscosity: 0.741 um/s
relative change: 17.2 %
heat capacity ratio minus 1: 0.0066
mean slip, imperfect reflection: 0.0222 um/s
net intensity, same case: 0.00973 W/cm2
bulk streaming, open gap: 0.410 um/s
bulk streaming, gap 10 times wider: 41.0 um/s
pressure amplitude / 1 atm: 0.730
k delta: 2.40e-03
Mach number U0/c: 3.37e-05
streaming Reynolds number: 3.96e-04
Peclet number over wavelength/4: 0.234
```
